# Edge stress intensity of a membrane film on an elastic half-plane

A stressed film loads its substrate by interface shear, and this shear is singular at the film edge. For a long thin film without bending stiffness and without normal interface traction,

$$q(x)\to\frac{K}{\sqrt{2\pi x}}\quad(x\to0^+),\qquad K=\sigma_0\sqrt{\frac{hE_s'}{E_f'}} .$$

The first derivation below balances energy as the edge moves. The second solves the integral equation for the shear.

## Model and conventions

- The film has thickness $h$ and covers $x>0$ on the surface of a half-plane. Its edge is at $x=0$. The deformation is plane strain.
- $E'=E/(1-\nu^2)$ is the plane-strain modulus, with subscript $f$ for the film and $s$ for the substrate.
- $\sigma(x)$ is the film stress along $x$, positive in tension. $\sigma_0$ is its value where the substrate is unstrained.
- $q(x)$ is the shear traction that the film exerts on the substrate, positive towards $+x$.

**Film equilibrium.** The substrate exerts $-q$ on the film, so a film element is in balance when

$$h\,\frac{d\sigma}{dx}=q,\qquad \sigma(0)=0,\qquad \sigma(\infty)=\sigma_0 .$$

Integration gives the total force $\int_0^\infty q\,dx=\sigma_0h$ per unit length of edge.

**Substrate strain.** A tangential line force $T$ at the origin, directed towards $+x$, produces Flamant's radial stress $\sigma_{rr}=-2T\cos\theta/(\pi r)$, with $\theta$ measured from $+x$ into the solid. The other in-plane stress components vanish. The force balance holds because $\int_0^\pi(2/\pi)\cos^2\theta\,d\theta=1$. The surface strain is therefore $-2T/(\pi E_s'x)$ on both sides of the force. Superposition gives

$$\varepsilon_s(x)=-\frac{2}{\pi E_s'}\,\mathrm{PV}\!\!\int_0^\infty\frac{q(\xi)}{x-\xi}\,d\xi ,$$

where PV denotes the principal value, needed for $x>0$.

**Bonding.** The attached film follows the surface, so for $x>0$

$$\sigma(x)=\sigma_0+E_f'\,\varepsilon_s(x).$$

## Derivation 1: energy released by a moving edge

### The exponent at the edge

Let $q\simeq Cx^{-\beta}$ near the edge, with $0<\beta<1$ so that the force is finite. For this power,

$$\mathrm{PV}\!\!\int_0^\infty\frac{t^{-\beta}}{x-t}\,dt=\pi\cot[\pi(1-\beta)]\;x^{-\beta}.$$

Under the film, $\varepsilon_s=(\sigma-\sigma_0)/E_f'$ stays bounded as $x\to0$. The coefficient of $x^{-\beta}$ must vanish, which requires $\beta=1/2$. We write $C=K/\sqrt{2\pi}$.

### The energy available

Let the film detach over $0<x<\Delta$, and let the detached strip slide without friction. The new state is the old one shifted by $\Delta$, plus a strip with $\sigma=0$. In effect, a length $\Delta$ of fully stressed film has been exchanged for a relaxed one.

The strain of that strip along $x$ changes from $0$ to $-\sigma_0/E_f'$, while its strain along the edge stays fixed. The energy released per unit area is

$$G=-h\int_0^{-\sigma_0/E_f'}(\sigma_0+E_f'\varepsilon)\,d\varepsilon=\frac{\sigma_0^2h}{2E_f'} .$$

The distant substrate adds nothing. At distance $r$ its stress falls as $1/r$, and the shift changes its displacement by an amount of order $\Delta/r$. The work on a semicircle of length $\pi r$ is then of order $\Delta/r$. The change in stored energy due to the shifted boundary is of the same order. Both vanish as $r\to\infty$.

### The work done at the edge

The same energy follows from the local field. At distance $r$ outside an edge, the singular shear stretches the bare surface by

$$\varepsilon_s=\frac{2}{\pi E_s'}\frac{K}{\sqrt{2\pi}}\int_0^\infty\frac{dt}{\sqrt t\,(t+r)}=\frac{2K}{E_s'\sqrt{2\pi r}},$$

because the integral equals $\pi/\sqrt r$. Integrating from the edge outwards gives the slip of the detached film relative to the surface:

$$\delta(r)=\frac{4K}{E_s'}\sqrt{\frac{r}{2\pi}}+\dots$$

The omitted terms vanish faster than $\sqrt r$. One of them is the uniform contraction of the detached film, which is linear in $r$.

Now reduce the tractions on $0<x<\Delta$ in proportion from $q$ to zero. By linearity the slip grows in proportion from zero to $\delta(\Delta-x)$. The work extracted is half the product of initial traction and final slip:

$$G\Delta=\frac12\int_0^\Delta q(x)\,\delta(\Delta-x)\,dx
=\frac{K^2}{\pi E_s'}\int_0^\Delta\sqrt{\frac{\Delta-x}{x}}\,dx .$$

The last integral is $\pi\Delta/2$. Hence, in the limit $\Delta\to0$,

$$G=\frac{K^2}{2E_s'} .$$

Equating the two expressions for $G$ gives

$$\frac{K^2}{2E_s'}=\frac{\sigma_0^2h}{2E_f'}\quad\Longrightarrow\quad |K|=|\sigma_0|\sqrt{\frac{hE_s'}{E_f'}} .$$

A tensile film tends to contract towards $+x$ and pulls the substrate that way, so $K$ has the sign of $\sigma_0$. This is the stated result.

## Derivation 2: solution of the integral equation

This route uses no energy and leaves the edge exponent open.

### Scaled equation

Define

$$\ell=\frac{2hE_f'}{E_s'},\quad s=\frac{x}{\ell},\quad f(s)=\frac{\sigma}{\sigma_0},\quad g(s)=\frac{df}{ds},\quad q=\frac{\sigma_0h}{\ell}\,g .$$

The bonding condition becomes, for $s>0$,

$$f(s)-1=e(s),\qquad e(s)=-\frac1\pi\,\mathrm{PV}\!\!\int_0^\infty\frac{g(t)}{s-t}\,dt ,$$

with $f(0)=0$ and $f(\infty)=1$. The function $e$ is also defined on the bare surface $s<0$, where it is unknown.

### Fourier transform

Let

$$G_+(k)=\int_0^\infty g(s)e^{iks}ds,\qquad N_-(k)=\int_{-\infty}^0e(s)e^{iks}ds .$$

The first is analytic for $\operatorname{Im}k>0$, the second for $\operatorname{Im}k<0$. The transform of $\mathrm{PV}\,1/(\pi s)$ is $i\,\mathrm{sgn}\,k$, so the transform of $e$ over the whole line is $-i\,\mathrm{sgn}(k)\,G_+$.

For $s>0$ we have $e=-(1-f)$. Integration by parts, with $1-f(0)=1$, gives

$$\int_0^\infty(1-f)e^{iks}ds=\frac{G_+(k)-1}{ik}.$$

The two halves of the line together give

$$-i\,\mathrm{sgn}(k)\,G_+=-\frac{G_+-1}{ik}+N_- .$$

Multiplying by $ik$ and collecting terms yields, for real $k$,

$$(1+|k|)\,G_+(k)=1+ik\,N_-(k).$$

### Factorisation

For $\operatorname{Re}p\ge0$ define

$$\ln L(p)=\frac1\pi\int_0^\infty\frac{\ln(1+pu)}{1+u^2}\,du .$$

Since $1+pu$ has no zero there, $L$ is analytic and nonzero for $\operatorname{Re}p>0$ and continuous up to the imaginary axis. Its value at the origin is $L(0)=1$. For $\kappa>0$,

$$\ln[L(i\kappa)L(-i\kappa)]=\frac1\pi\int_0^\infty\frac{\ln(1+\kappa^2u^2)}{1+u^2}\,du=\ln(1+\kappa).$$

To prove the last equality, differentiate the middle expression with respect to $\kappa$:

$$\frac1\pi\int_0^\infty\frac{2\kappa u^2}{(1+\kappa^2u^2)(1+u^2)}\,du=\frac1{1+\kappa}.$$

Both sides of the equality vanish at $\kappa=0$, so it holds for every $\kappa>0$. On the real $k$ axis this means $1+|k|=L(-ik)\,L(ik)$. Here $L(-ik)$ is analytic in the upper half-plane and $L(ik)$ in the lower one. The transformed equation can be rearranged as

$$L(-ik)\,G_+(k)=\frac{1+ik\,N_-(k)}{L(ik)} .$$

### Growth and Liouville's theorem

For large $|p|$, write $\ln(1+pu)=\ln p+\ln u+\ln[1+1/(pu)]$. The three terms contribute as follows:

- The first gives $\tfrac12\ln p$.
- The second gives zero, because $\int_0^\infty\ln u/(1+u^2)\,du$ changes sign under $u\to1/u$.
- The third tends to zero.

Hence $L(p)\to p^{1/2}$ in the sense that their ratio tends to 1.

The two sides of the rearranged equation agree on the real axis and together define an entire function. An integrable $g$ makes $G_+$ bounded, and an edge strain that is integrable near $s=0$ makes $N_-$ bounded for large $|k|$. The entire function therefore grows no faster than $|k|^{1/2}$, and by Liouville's theorem it is constant. At $k=0$ its value is $L(0)\,G_+(0)=\int_0^\infty g\,ds=1$. With $p=-ik$,

$$\int_0^\infty g(s)e^{-ps}ds=\frac1{L(p)} .$$

### Reading off the edge

Large $p$ probes small $s$. If $g\simeq Cs^{-\beta}$ with $\beta<1$, its transform approaches $C\,\Gamma(1-\beta)\,p^{\beta-1}$. Comparison with $1/L(p)\to p^{-1/2}$ gives $\beta=1/2$ and $C=1/\Gamma(1/2)=1/\sqrt\pi$. Back in physical variables,

$$q\to\frac{\sigma_0h}{\ell}\sqrt{\frac{\ell}{\pi x}}=\frac{\sigma_0h}{\sqrt{\pi\ell x}}=\frac{K}{\sqrt{2\pi x}},$$

$$K=\sigma_0h\sqrt{\frac2\ell}=\sigma_0\sqrt{\frac{hE_s'}{E_f'}} .$$

The sign of $K$ comes out directly, since the equation is linear in $\sigma_0$.

## What each route assumes

**Both routes** assume linear elasticity, isotropic solids, plane strain, a perfect bond in the initial state, a semi-infinite film and a half-plane substrate. The film stress is uniform through the thickness. The film has no bending stiffness and transmits no normal traction.

**Derivation 1** also assumes:

- a power-law shear at the edge, with an exponent between 0 and 1;
- a detached strip that slides without friction;
- far fields that decay like those of a line force, so that moving the edge exchanges stressed film for relaxed film.

It needs the stress distribution at the two ends of the problem, near the edge and far away, but not in between.

**Derivation 2** also assumes:

- an integrable shear that follows some power law at the edge;
- a surface strain that is integrable near the edge and falls as $1/|s|$ far away, so that the transforms exist and $kN_-\to0$ as $k\to0$.

It needs no virtual detachment and no energy argument. It also supplies the Laplace transform of the shear along the whole film.

## Numbers for a model hard carbon film

Consider a model of a diamond-like carbon film edge on GaAs. Both solids are replaced by isotropic ones with assumed constants, so the results belong to the model.

| Quantity | Film | Substrate |
|---|---|---|
| Assumed Young's modulus (GPa) | 200 | 90 |
| Assumed Poisson ratio | 0.2 | 0.3 |
| Plane-strain modulus (GPa) | 208 | 98.9 |

The film is 100 nm thick and has an assumed mismatch stress of −2 GPa, which is compressive. The formulas give:

- transfer length $\ell$ = 421 nm;
- edge stress intensity $K$ = −0.436 MPa m$^{1/2}$;
- energy release rate $G$ = 0.960 J/m²;
- leading shear term at $x$ = 5 nm: −2.46 GPa.

The negative sign of $K$ means that the compressed film pushes the substrate surface outwards, towards $-x$. At fixed $\sigma_0$ and fixed moduli, a film four times as thick has twice the $K$ and four times the $G$.

## Check on a film with two edges

Let the film have length $2a$, and set $x=a(1-\cos\theta)$. A symmetric stress that vanishes at both edges is $f=\sum c_n\sin n\theta$ with odd $n$. Glauert's integral

$$\mathrm{PV}\!\!\int_0^\pi\frac{\cos n\varphi}{\cos\varphi-\cos\theta}\,d\varphi=\frac{\pi\sin n\theta}{\sin\theta}$$

turns the bonding condition into

$$\sum_n c_n\sin n\theta\left(1+\frac{\ell}{a}\frac{n}{\sin\theta}\right)=1 .$$

Multiplication by $\sin\theta\sin m\theta$ and integration over $0<\theta<\pi$ give linear equations for $c_n$:

$$\sum_n\left[\frac1{1-(n-m)^2}-\frac1{1-(n+m)^2}\right]c_n+\frac{\pi\ell m}{2a}\,c_m=\frac\pi2\,\delta_{m1}.$$

Near the left edge $f\simeq\theta\sum nc_n$ and $\theta\simeq\sqrt{2x/a}$. The semi-infinite film has $f\simeq2\sqrt{x/(\pi\ell)}$. The ratio of the two stress intensities is

$$\frac{K_a}{K}=\sqrt{\frac{\pi\ell}{2a}}\sum_n n\,c_n .$$

With 80 odd terms, the ratio is 0.9626 for $a/\ell$ = 5 and 0.9955 for $a/\ell$ = 50. The longer film agrees with the semi-infinite result to better than one percent.